# From Vacancy Energies to Oxygen Windows: a Convex Hull for Titanium Oxides

Take a model of rutile TiO$_2$ in which removing one oxygen atom costs 4.8 eV, and ask what oxygen chemical potential would leave it with one oxygen missing per four titanium atoms at 900 K. The answer is $-4.65$ eV. Among the titanium oxides of the same model, the stable phase at that potential is TiO. The calculation has described in detail a dioxide that should no longer exist.

This matters for resistive memory, where a conducting filament in TiO$_2$ can be pictured as a region rich in vacancies. The alternative is an ordered Magnéli phase, Ti$_n$O$_{2n-1}$, in which the missing oxygen is taken up by regularly spaced shear planes. To decide between them, we need a scheme that compares all the candidates under the same conditions.

## What the vacancy calculation leaves out

Let $x$ be the ratio O/Ti and $\delta=2-x$ the oxygen deficiency per titanium. The oxygen chemical potential $\mu$ is zero for half an O$_2$ molecule at 0 K. Each titanium brings two oxygen sites, so the fraction of empty sites is $y=\delta/2$. For neutral vacancies that do not interact and sit at random, counting the ways to place $N\delta$ vacancies on $2N$ sites and using Stirling's formula gives the entropy per titanium

$$s=-2k\,[\,y\ln y+(1-y)\ln(1-y)\,].$$

Measured from perfect TiO$_2$, the free energy per titanium is then

$$f(\delta)=E_v\delta+2kT\,[\,y\ln y+(1-y)\ln(1-y)\,].$$

Exchange of oxygen at fixed titanium content minimises $f-\mu x$, which is $f+\mu\delta$ up to a constant. Hence $\mu=-f'(\delta)$. The derivative of the bracket with respect to $y$ is $\ln[y/(1-y)]$, and $dy/d\delta=1/2$ cancels the factor 2:

$$\mu=-E_v-kT\ln\frac{y}{1-y}.$$

For $\delta=1/4$, $y=1/8$ and the logarithm is $-\ln 7=-1.946$. With $kT=0.07756$ eV this gives $-4.8+0.151=-4.649$ eV, the opening number. The algebra is sound, but the minimisation ran over one family of structures. It found the best vacancy content of a dioxide without asking whether a dioxide was best.

## Why pairwise comparison also fails

The next attempt compares each oxide with TiO$_2$. Titanium is conserved while oxygen comes and goes, so the quantity to minimise is the grand potential per titanium,

$$\omega_i(\mu)=e_i-\mu x_i,$$

where $e_i$ is the formation energy per titanium. Two phases are equally good when $\omega_1=\omega_2$, that is, at

$$\mu_{12}=\frac{e_2-e_1}{x_2-x_1}.$$

The phase with more oxygen wins above this value. For Ti$_2$O$_3$ ($e=-7.9$ eV) and TiO$_2$ ($e=-9.8$ eV), $\mu_{12}=-1.9/0.5=-3.8$ eV. Yet at $-3.8$ eV neither is stable in the model: Ti$_4$O$_7$ has a lower grand potential. A pairwise balance is a true phase boundary only if no third phase undercuts it.

Consider three phases with $x_a<x_b<x_c$ and slopes $s_{ab}$ and $s_{bc}$. Phase $b$ beats $a$ for $\mu>s_{ab}$ and beats $c$ for $\mu<s_{bc}$. It therefore has a window only if

$$s_{ab}<s_{bc}.$$

The same condition has a geometric meaning. With $h_1=x_b-x_a$ and $h_2=x_c-x_b$, the chord from $a$ to $c$ has slope $(h_1s_{ab}+h_2s_{bc})/(h_1+h_2)$. Subtracting the chord's height at $x_b$ from $e_b$ leaves

$$e_b-e_{\rm chord}=\frac{h_1h_2}{h_1+h_2}\,(s_{ab}-s_{bc}).$$

So $b$ has a window precisely when it lies below the chord, where it is also stable against separating into $a$ and $c$. The phases that pass this test against all others are the vertices of the lower convex hull of $e(x)$.

## The algorithm

1. Divide every formation energy by its number of titanium atoms. At equal $x$, keep the lowest.
2. Sort by $x$ and add the phases one at a time to a list.
3. Before adding a phase, compare the slope of the last edge in the list with the slope from the last phase to the new one. If the slopes fail to increase, delete the last phase and compare again.
4. When the list is complete, assign to each phase the window between its left and right edge slopes.

The repeated comparison in step 3 is needed because a deletion creates a new edge, which may expose the phase before it. Each phase enters once and leaves at most once, so after sorting the work grows linearly with the number of phases.

The window of the richest oxide ends at $\mu=0$, where O$_2$ forms at 0 K. The hull knows only the phases supplied to it: a missing phase makes its neighbours' windows too wide.

Energies per atom need a different reading. With the atomic fraction $X=x/(1+x)$ and energy per atom $E=e/(1+x)$, an edge $e=a+\mu x$ becomes

$$E=a(1-X)+\mu X.$$

Its slope is $\mu-a$, and the chemical potential is its intercept at $X=1$. For the oxides below, a separate hull built in atomic fractions gave the same potentials from its intercepts.

## Windows for the titanium oxides

The energies are rough, rounded model parameters in the regime of real titanium oxides. They are neither computed nor measured values. Tabulated room-temperature enthalpies put the cost per missing oxygen in Ti$_3$O$_5$ and Ti$_4$O$_7$ near 3.9 eV, about 0.2 eV above the values used here, so the windows below should not be read as those of the real oxides. Ti, Ti$_2$O, TiO, Ti$_2$O$_3$ and Ti$_3$O$_5$ have individual entries. For $n=4$ to 9 the Magnéli energies follow

$$E_n=nE({\rm TiO_2})+g+\frac{B}{n^2},$$

with $g=3.6$ eV and $B=0.8$ eV. One formula unit lacks one oxygen, so the cost per missing oxygen is $c_n=g+B/n^2$. Here $g$ belongs to an isolated shear plane and $B$ describes repulsion between planes; the power of $n$ is an assumption.

| Phase | Window in $\mu$ (eV) |
|---|---|
| TiO | $-5.30$ to $-4.60$ |
| Ti$_2$O$_3$ | $-4.60$ to $-4.00$ |
| Ti$_3$O$_5$ | $-4.00$ to $-3.85$ |
| Ti$_4$O$_7$ | $-3.85$ to $-3.72$ |
| Ti$_5$O$_9$ | $-3.72$ to $-3.68$ |
| Ti$_9$O$_{17}$ | $-3.63$ to $-3.61$ |
| TiO$_2$ | $-3.61$ to 0 |

The omitted members $n=6$ to 8 fill the gap; all windows are in the numerical output. The narrowing has a simple origin. Since $\delta_n=1/n$, the cost per titanium is $g\delta+B\delta^3$. Dividing its difference between neighbours by $\delta_n-\delta_{n+1}$, and remembering that $x$ falls as $\delta$ rises, gives

$$\mu_{n,n+1}=-g-B(\delta_n^2+\delta_n\delta_{n+1}+\delta_{n+1}^2).$$

For $n=4$ the bracket is $0.0625+0.05+0.04=0.1525$, and the edge lies at $-3.722$ eV. As $n$ grows, the edges crowd towards $-g$.

The sign of $B$ matters. For $B>0$ the cost curve is convex, and with $B=0.8$ eV all six members are hull vertices. With $B=-0.8$ eV and the other inputs fixed, it is concave: Ti$_4$O$_7$ survives, while $n=5$ to 9 lie above the chord from Ti$_4$O$_7$ to TiO$_2$.

To express an edge as a gas pressure, treat O$_2$ as an ideal gas. From $F=-kT\ln(q^N/N!)$, with $q=Vq_{\rm int}/\Lambda^3$ and $V/N=kT/p$, half the molecular chemical potential is

$$\mu=\frac{kT}{2}\ln\frac{p\Lambda^3}{kT\,q_{\rm int}}.$$

Here $\Lambda$ is the thermal wavelength of O$_2$, and $q_{\rm int}$ contains its spin, rotation and vibration. At 900 K and 760 Torr, $\mu=-0.973$ eV. The lower edge of TiO$_2$ therefore corresponds to

$$p=760\exp\!\left[\frac{2(-3.610+0.973)}{0.07756}\right]\ {\rm Torr}\approx2\times10^{-27}\ {\rm Torr}.$$

This is a measure of reducing power rather than a practical vacuum setting. An error of 0.1 eV in $\mu$ changes it by 1.1 decades. The edge also uses 0 K model energies for the solids, with no vibrational free energy, so the pressure for real TiO$_2$ can differ by several decades.

## Does the ordered phase win?

At 0 K, a random dioxide costs $E_v\delta$. A mixture of TiO$_2$ and phase $n$ with the same composition costs $c_n\delta$, for any $\delta\le1/n$. One ordered phase with $c_n<E_v$ is therefore enough to make the random dioxide unstable over that whole range. At $\delta=1/4$ the difference is

$$\tfrac14(4.8-3.65)=0.2875\ {\rm eV\ per\ Ti}.$$

The verdict depends on this inequality. If $E_v$ is lowered to 3.5 eV with the ordered energies fixed, none of the six Magnéli phases remains on the hull.

At finite temperature, the 0 K hull fails in its turn. As $y\to0$, $f'(\delta)=E_v+kT\ln[y/(1-y)]$ tends to $-\infty$, so the first few vacancies always lower the free energy in this model. Ordered phases cannot preempt a dilute solution; they can only limit it.

The limit $\delta^*$ is where a tangent to $f$ passes through the point of phase $n$:

$$f(\delta)+f'(\delta)(\delta_n-\delta)=c_n\delta_n.$$

Using $\delta=2y$, the terms in $E_v\delta$ and $y\ln y$ cancel in

$$f-\delta f'=2kT[y\ln y+(1-y)\ln(1-y)]-2ykT[\ln y-\ln(1-y)]=2kT\ln(1-y).$$

Insert this and divide by $kT\delta_n$, with $1/\delta_n=n$:

$$2n\ln(1-y)+\ln y-\ln(1-y)+\frac{E_v}{kT}=\frac{c_n}{kT}.$$

Therefore

$$y(1-y)^{2n-1}=\exp\!\left[-\frac{E_v-c_n}{kT}\right].$$

The root with $y<1/(2n)$ is the vacancy-poor side of the coexistence. Since $\mu$ falls as $y$ rises, the ordered phase with the smallest such root appears first during reduction.

For $n=9$ the energy difference is 1.190 eV. At 900 K, $y\approx e^{-15.34}=2.2\times10^{-7}$ and $\delta^*\approx4.3\times10^{-7}$. The transition occurs at $\mu=-3.61$ eV, about 1 eV before the random dioxide would reach $\delta=1/4$. As a test, the hull of $f$ sampled at points 0.8% apart, together with the ordered phases, reproduced $\delta^*$ within 1.5% at 900 and 1200 K.

The left side of the solubility equation is largest at $y=1/(2n)$, the composition of phase $n$ itself. If the right side exceeds that maximum, there is no tangent. The crossover follows from $f(\delta_n)=c_n\delta_n$:

$$T_n=\frac{\delta_n(E_v-c_n)}{s(\delta_n)}.$$

For $n=4$, $s=0.754k$ and $T_4\approx4400$ K; for $n=9$, $T_9\approx3600$ K. Both exceed the melting point of TiO$_2$, roughly 2100 K, so they indicate a large margin rather than transitions in a solid.

## Where the list of phases ends

Stopping at $n=9$ was a choice. Extending the same energy law to $n=1000$ moves the 0 K edge of TiO$_2$ up by 9.9 meV and lowers $\delta^*$ at 900 K by 12%. The window of Ti$_9$O$_{17}$ is affected more: Ti$_{10}$O$_{19}$ and higher members would take the part above about $-3.627$ eV.

With the long list, the first phase to appear at 900 K has $n=378$. A larger $n$ reduces the repulsion between planes, but each missing oxygen then converts more titanium. The dilute solution has a grand potential lower than that of perfect TiO$_2$ by $-2kT\ln(1-y)$ per titanium, and forming one unit of phase $n$ gives up this advantage on $n$ titanium atoms. Treat $n$ as continuous and differentiate the logarithm of the solubility equation at the minimum of $y$, where $dy/dn=0$:

$$2\ln(1-y)=-\frac{2B}{n^3kT}.$$

For small $y$, $\ln(1-y)\approx-y$, so $n\approx(B/kTy)^{1/3}=378$. This is a property of the assumed repulsion, not a prediction of a real compound: at such spacings the energy differences are far too small for the model to be trusted.

Even within the short list, individual members are fragile. Ti$_4$O$_7$ lies 4 meV per Ti below the chord between its neighbours, and Ti$_8$O$_{15}$ only 0.08 meV. In 1000 trials, independent errors of up to 5 meV per Ti were added to the six Magnéli energies, with all others fixed. On average 2.75 of the six stayed on the hull. The random dioxide, evaluated at the six compositions, never came closer to the hull than 0.129 eV per Ti. Such errors can change which ordered phases appear without rescuing the random one.

## Electrons and vibrations

A large omission in $\delta^*$ is electronic. A neutral vacancy leaves two electrons, which may settle on titanium sites as small polarons. Suppose that they are completely free of the vacancy, with no change in $E_v$. A fraction $z=2\delta$ of titanium sites is then occupied, with two spin states each, which adds

$$\frac{s_{\rm el}}{k}=-z\ln z-(1-z)\ln(1-z)+z\ln2.$$

Because $dz/d\delta=2$, this adds $2kT\ln[\delta/(1-2\delta)]$ to $f'$. In the dilute limit the condition $f'=c_n$ becomes

$$\frac{\delta}{2}\,\delta^2=\exp\!\left[-\frac{E_v-c_n}{kT}\right].$$

The cube root gives $\delta\approx7.6\times10^{-3}$; the full tangent gives $8.0\times10^{-3}$. This is nearly 20,000 times the earlier value, yet still well below $1/9$. The crossovers fall to about 1860 K for $n=4$ and 1380 K for $n=9$. Fully free electrons and ordered phases without entropy make this a generous estimate of the configurational effect, although orbital degeneracy of the polarons would add to it. At 900 K ordering survives. Each crossover, however, compares one ordered phase with the solution alone. When all the phases compete, Ti$_9$O$_{17}$ already loses its window near 950 K, and Ti$_4$O$_7$ loses its own a little above 1600 K.

A vibrational entropy of $3k$ per vacancy multiplies $\delta^*$ without polarons by 20. To close the gap to Ti$_4$O$_7$ at $\delta=1/4$ and 900 K, which is 0.229 eV per Ti or 0.916 eV per vacancy, would take about $12k$ without polarons, and about $8k$ if free polarons are included.

## What a filament can actually reach

Equilibrium also requires time and a path. Consider a spherical nucleus of Ti$_4$O$_7$ in random dioxide of the same composition. With a volume of 0.031 nm$^3$ per Ti, and without the polaron entropy, which would weaken it and raise the barrier, the driving force is $0.229/0.031=7.4$ eV/nm$^3$. An interface energy $\gamma=0.5$ J/m$^2$, or 3.12 eV/nm$^2$, gives the critical radius

$$r^*=\frac{2\gamma}{\Delta g}=\frac{2(3.12)}{7.4}\approx0.84\ {\rm nm}.$$

That would fit in a filament a few nanometres wide, but the barrier $4\pi\gamma r^{*2}/3$ is 9.3 eV, or $120\,kT$ at 900 K. Such a nucleus would not form by thermal fluctuation during a pulse. The barrier scales as $\gamma^3$, so a well-matched interface or an existing defect could change this conclusion completely.

Atomic motion sets another limit. With a rough hopping barrier of 1 eV and an attempt rate of $10^{13}$ s$^{-1}$, a vacancy makes about 2.5 hops in a 100 ns pulse at 900 K. This is a zero-field rate: for a doubly charged vacancy and a 0.3 nm hop, a field of 1 V/nm would lower the forward barrier by about 0.3 eV and raise the count to roughly 120. At 300 K, with the field removed, one hop takes about 6300 s. A disordered, vacancy-rich region can therefore persist although it is unstable.

Real devices are also more varied than this model. Ti$_4$O$_7$ has been identified by electron microscopy in filaments of switched TiO$_2$ devices, so ordering can occur, but films may also be amorphous, and reduced rutile contains titanium interstitials that this model omits. The input to examine first is the difference $E_v-c_n$, in which an error in the ordered energies counts as much as one in the vacancy energy. Calculated vacancy energies for rutile depend on the method, and at 900 K a shift of 0.3 eV in this difference changes the polaron-free $\delta^*$ by a factor of about $e^{3.9}\approx50$. The 0 K preference for order would survive that shift, since the margin in the model is more than 1.1 eV per vacancy, and still about 0.9 eV if the tabulated enthalpy of Ti$_4$O$_7$ is used with the same $E_v$. For a filament held near 900 K long enough to equilibrate, the model with its stated vacancy energy favours ordered phases over a random dioxide at deficiencies of several percent and above. If free polarons, a vibrational entropy of $3k$ and a vacancy energy lower by 0.3 eV all act together, that limit rises to about $\delta=1/8$. For a short pulse followed by rapid cooling, the hull gives the direction of change but does not establish that the change occurs.

## Computed values

```
Inputs: g = 3.6 eV, B = 0.8 eV, Ev = 4.8 eV, T = 900 K
kT at 900 K = 0.07756 eV; at 300 K = 0.02585 eV
O2 inputs: bond 0.121 nm, vibration 0.196 eV, mass of O 16 u
mu_O of O2 gas at 900 K, 760 Torr = -0.9734 eV
Hull: phase, O/Ti, E per formula (eV), e per Ti (eV), mu_O low, high (eV),
      O2 pressure at low edge, 900 K (Torr), depth below neighbours (meV/Ti)
  Ti     0.0000    0.0000   0.0000     -inf  -5.9000  0.00e+00 -
  Ti2O   0.5000   -5.9000  -2.9500  -5.9000  -5.3000  5.08e-53 150.000
  TiO    1.0000   -5.6000  -5.6000  -5.3000  -4.6000  2.66e-46 175.000
  Ti2O3  1.5000  -15.8000  -7.9000  -4.6000  -4.0000  1.84e-38 75.000
  Ti3O5  1.6667  -25.7000  -8.5667  -4.0000  -3.8500  9.66e-32 8.333
  Ti4O7  1.7500  -35.5500  -8.8875  -3.8500  -3.7220  4.62e-30 4.000
  Ti5O9  1.8000  -45.3680  -9.0736  -3.7220  -3.6809  1.25e-28 0.822
  Ti6O11 1.8333  -55.1778  -9.1963  -3.6809  -3.6576  3.62e-28 0.324
  Ti7O13 1.8571  -64.9837  -9.2834  -3.6576  -3.6431  6.60e-28 0.148
  Ti8O15 1.8750  -74.7875  -9.3484  -3.6431  -3.6335  9.59e-28 0.075
  Ti9O17 1.8889  -84.5901  -9.3989  -3.6335  -3.6099  1.23e-27 0.291
  TiO2   2.0000   -9.8000  -9.8000  -3.6099   0.0000  2.26e-27 -
Random dioxide above hull at 0 K: delta, height (eV/Ti), per vacancy (eV)
  1/4 = 0.2500: 0.2875, 1.1500
  1/9 = 0.1111: 0.1322, 1.1901
Random dioxide above Ti4O7 at 900 K, delta = 1/4: 0.2291 eV/Ti
Reversed case Ev = 3.5 eV: Magneli phases on hull = 0
Reversed case B = -0.8 eV: Magneli phases on hull = 1
Solubility delta* at 900 K = 4.331e-07 (partner n = 9)
mu_O at delta*, 900 K = -3.6099 eV
Solubility delta* at 300 K = 2.03e-20
mu_O needed for random delta = 1/4, 900 K: -4.6491 eV; stable there: TiO
mu_O needed for random delta = 1/9, 900 K: -4.5803 eV; stable there: Ti2O3
Series to n = 1000: delta* = 3.814e-07, first phase n = 378, estimate 378.2
  shift of delta* = -11.94 %; shift of 0 K TiO2 edge = 9.88 meV
With free polarons, 900 K: delta* = 8.039e-03 (partner n = 9)
Crossover T for n = 4: 4427 K; with free polarons 1860 K
Crossover T for n = 9: 3576 K; with free polarons 1379 K
Vacancy vibrational entropy 3 kB: delta* = 8.701e-06, factor 20.1
Energy errors up to 5 meV/Ti, 1000 trials: mean Magneli phases kept = 2.75 of 6
  smallest height of random dioxide above hull = 0.1290 eV/Ti
Pressure change for a 0.1 eV error in mu_O, 900 K = 1.12 decades
Nucleus inputs: interface 0.5 J/m2, volume per Ti 0.031 nm3
Critical radius of Ti4O7, 900 K = 0.845 nm; barrier = 9.33 eV
Hop inputs: attempt rate 1e+13 1/s, barrier 1.0 eV, pulse 100 ns
Hops per pulse at 900 K = 2.51; time per hop at 300 K = 6.30e+03 s
```
